# The one-step X2C Hamiltonian for one electron: construction, cost and errors, part 2

The one-step exact two-component (X2C) method builds a one-electron Hamiltonian $h$ with the electronic eigenvalues of the matrix Dirac problem for fixed point nuclei. Hartree atomic units are used, $c=137.035999$, $2c^2=37557.7301\ E_h$; energies are measured from $+c^2$.

For $N$ functions $\chi_\mu$, with small-component partners $\boldsymbol\sigma\cdot\mathbf p\,\chi_\mu/2c$, $S,T,V$ are the overlap, kinetic and potential matrices, $W_{\mu\nu}=\langle\boldsymbol\sigma\cdot\mathbf p\chi_\mu|\hat V|\boldsymbol\sigma\cdot\mathbf p\chi_\nu\rangle$ and $B=W/4c^2-T$. The spin-free scheme drops the spin-dependent part of $W$ (real, $N=n$ spatial functions); the two-component scheme keeps it (complex, $N=2n$). The problem, written $DC=MCE$, is

$$\begin{pmatrix}V&T\\T&\dfrac{W}{4c^2}-T\end{pmatrix}\begin{pmatrix}C_L\\C_S\end{pmatrix}=\begin{pmatrix}S&0\\0&\dfrac{T}{2c^2}\end{pmatrix}\begin{pmatrix}C_L\\C_S\end{pmatrix}E .\tag{1}$$

For $b\neq0$,

$$\frac{b^\dagger Bb}{b^\dagger Tb/2c^2}=-2c^2+\frac{b^\dagger Wb}{2\,b^\dagger Tb}<-2c^2 ,\tag{2}$$

so the ordered eigenvalues satisfy $\lambda_N<-2c^2$; $\lambda_{N+1}>-2c^2$ is assumed and must be checked. The upper $N$ eigenvectors give $C_L$, $C_S$, $X=C_SC_L^{-1}$ and $\Omega=\binom1X$, with

$$T+BX=\frac{T}{2c^2}\,X\,S^{-1}(V+TX),\tag{4}$$

$$L\,C_L=\tilde S\,C_LE,\qquad L=V+TX+X^\dagger T+X^\dagger BX,\qquad \tilde S=S+\frac{X^\dagger TX}{2c^2}.\tag{5}$$

The condition $R^\dagger\tilde SR=S$ gives

$$h\,c=S\,c\,E,\qquad h=R^\dagger LR,\qquad c=R^{-1}C_L,\qquad c^\dagger Sc=1 ,\tag{6}$$

$$R=S^{-1/2}\,Y^{-1/2}\,S^{1/2},\qquad Y=S^{-1/2}\tilde SS^{-1/2}.\tag{7}$$

Under $\chi\to\chi A$, $X'=A^{-1}XA$ and $h'=A^\dagger hA$.

Route A evaluates these directly. Route B uses $S=U_SsU_S^\dagger$, $Q=U_Ss^{-1/2}$, $Q^\dagger TQ=U_TtU_T^\dagger$, $t=p^2/2$, $K=QU_T$, $K^{-1}=K^\dagger S$, $V'=K^\dagger VK$, $W'=K^\dagger WK$:

$$D'=\begin{pmatrix}V'&cp\\cp&B'\end{pmatrix},\qquad B'=p^{-1}W'p^{-1}-2c^2,\qquad M'=1 .\tag{8}$$

Here $C_L=KC_L'$, $X'=C_S'C_L'^{-1}$, $\tilde S'=1+X'^\dagger X'$, $R'=\tilde S'^{-1/2}$, $L'=V'+cpX'+X'^\dagger cp+X'^\dagger B'X'$, $h'=R'L'R'$, $h=K^{-\dagger}h'K^{-1}$. With $C_L'=U_1\Sigma U_2^\dagger$,

$$c'=R'^{-1}C_L'=U_1U_2^\dagger\equiv U,\qquad h'=UEU^\dagger .\tag{9}$$

For $\hat V=0$, $E(E+2c^2)=c^2p^2$ and the singular values of $C_L'$ exceed $1/\sqrt2\approx0.707$.

Example (a) is a single Gaussian $\propto e^{-ar^2}$ with $T=\tfrac32a$, $V=-2Z\sqrt{2a/\pi}$, $W=2aV$, $Z=58$ (cerium), $a=1000\ \text{bohr}^{-2}$; example (b) has two s Gaussians, exponents $500$ and $5000\ \text{bohr}^{-2}$, on the same nucleus.

## Counting the cubic operations

One flop is one real addition, subtraction, multiplication, division or square root. Only the $N^3$ terms are kept, and Hermitian symmetry is not exploited in products and solves. Scaling by a diagonal matrix and adding matrices cost $O(N^2)$ and are free at this order.

A product has $N^2$ elements, each a sum of $N$ multiply-adds: $2N^3$. Step $k$ of an LU factorization updates $(N-k)^2$ elements with two flops each, and $\sum_k2(N-k)^2\to\tfrac23N^3$. In a triangular solve, row $i$ needs $i-1$ multiply-adds and one division, and $\sum_i(2i-1)=N^2$ per right-hand side gives $N^3$ for $N$ of them. Column $j$ of a Cholesky factor has $N-j+1$ elements at $2j-1$ flops each, and $\sum_j2j(N-j)\to N^3-\tfrac23N^3=\tfrac13N^3$. The five coefficients, including the complex product below, were confirmed by counting the arithmetic in explicit loops and taking third differences in $N$. The solve $XC_L=C_S$ is one LU and two triangular solves, $\tfrac83N^3$; forming the inverse of $C_L$ and multiplying is unnecessary. Diagonalization is iterative and has no fixed count, so the cost of all eigenvalues and eigenvectors of a real symmetric matrix is written $\gamma N^3$.

Route A treats (1) as a general problem of size $2N$. With $M=GG^\dagger$, substituting $C=G^{-\dagger}C''$ gives $G^{-1}DG^{-\dagger}C''=C''E$. This takes one Cholesky factorization, two triangular solves for the reduction and one for the return: $(\tfrac13+3)(2N)^3=\tfrac{80}3N^3$, plus $8\gamma N^3$. The products are $TX$, $X^\dagger(TX)$ (used in both $L$ and $\tilde S$), $WX$, $X^\dagger(WX)$; then $S^{1/2}$, $S^{-1/2}$, two for $Y$, one for $Y^{-1/2}$, two for $R$; and two for $h$. That is $4+7+2=13$. $S$ and $Y$ are diagonalized. The total is

$$\left(26+\tfrac83+\tfrac{80}3\right)N^3+(8+2)\gamma N^3=\left(\tfrac{166}3+10\gamma\right)N^3 .$$

Route B has two products for $Q^\dagger TQ$, one for $K$, four for $V'$ and $W'$, one each for $X'^\dagger X'$ and $R'$, two for $X'^\dagger B'X'$, two for $h'$, one for $K^\dagger S$ and two for $h$, which makes 16. The term $cpX'$ is a diagonal scaling. With one solve, three diagonalizations of size $N$ and one of size $2N$,

$$\left(32+\tfrac83\right)N^3+(8+3)\gamma N^3=\left(\tfrac{104}3+11\gamma\right)N^3 .$$

Tallies kept during numerical runs of both routes reproduced these totals. Route B trades $\tfrac{62}3N^3$ of direct work for one more diagonalization and is cheaper for $\gamma<62/3=20.67$. The counts belong to these two implementations; using symmetry in either, or the block form of $M$ in route A, lowers the constants but not the power, and it can reverse the ranking. With $M$ block diagonal, the metric step of route A takes two Cholesky factorizations of size $N$ and three passes of two triangular solves with $2N$ right-hand sides, $(\tfrac23+12)N^3=\tfrac{38}3N^3$ instead of $\tfrac{80}3N^3$; the break-even falls to $\gamma=20/3$, and at $\gamma=10$ route A ($141.33\,N^3$) is then the cheaper one.

A complex multiply-add takes four real multiplications and four additions, 8 flops against 2. With $N=2n$ the two-component scheme costs $8\times4=32$ times the spin-free one, if the factor 4 is taken for diagonalization as well. This count takes no advantage of the fact that in a spin-orbital basis $S$, $T$ and $V$ are real $n\times n$ matrices repeated on the two spin blocks. For $n=82$ and the chosen value $\gamma=10$:

| route | flops$/n^3$ | spin-free | two-component | share of $2N$ diagonalization |
|---|---|---|---|---|
| A | 155.33 | $8.565\times10^7$ | $2.741\times10^9$ | 0.515 |
| B | 144.67 | $7.976\times10^7$ | $2.552\times10^9$ | 0.553 |

The shares are $80/155.33$ and $80/144.67$: a little over half of the work is the one diagonalization of the Dirac matrix.

## Error analysis

The numbers in this section refer to an even-tempered basis on the cerium nucleus with exponents $4\times2.2^k$, 22 s and 20 p shells, so $n=22+60=82$, the largest exponents being $6.208\times10^7$ and $1.283\times10^7\ \text{bohr}^{-2}$. The condition number of $S$ is $\kappa(S)=1.31\times10^4$. In the spin-free case $\lambda_N=-37643.51$ and $\lambda_{N+1}=-1764.9311\ E_h$ lie on either side of $-2c^2$, so the assumption holds, with a gap of $35878.6\ E_h$. The largest eigenvalue is $2.482\times10^6\ E_h$. The unit roundoff of double precision is $\varepsilon\approx1.1\times10^{-16}$. One formula is used repeatedly. Differentiating $Hu=\lambda Nu$ for Hermitian $H$ and $N$, with $u^\dagger Nu=1$, and multiplying by $u^\dagger$ removes the term $u^\dagger(H-\lambda N)\,du=0$ and leaves

$$d\lambda=u^\dagger(dH-\lambda\,dN)\,u .\tag{11}$$

**Diagonalization.** An eigensolver built from orthogonal transformations returns the exact result for $D'+\delta D$ with $\|\delta D\|$ a modest multiple of $\varepsilon\|D'\|$. By (11) each eigenvalue moves by at most $\|\delta D\|$. The norm $\|D'\|$ is $|\lambda_1|$, which exceeds the largest eigenvalue, because the free spectrum pairs each $E$ with $-E-2c^2$ and the negative potential terms in (8) lower both branches. Taking the largest eigenvalue as a measure of its order of magnitude gives about $1.1\times10^{-16}\times2.482\times10^6\approx3\times10^{-10}\ E_h$. This bound is absolute and is set by the tightest function: it is the same for valence and core levels and grows as $cp_{\max}\propto\sqrt{a_{\max}}$. It covers the diagonalization of $D'$ only. Forming $D'$ requires the diagonalization of $Q^\dagger TQ$, whose norm $p_{\max}^2/2$ grows as $a_{\max}$, so with very tight functions the rounding of that earlier step can dominate. It does so in this basis: $p_{\max}^2/2\approx2.5\times10^8\ E_h$, $\varepsilon$ times this is about $3\times10^{-8}\ E_h$, and the lowest levels of route B carry rounding errors of that size, about a hundred times those of route A, which never diagonalizes $Q^\dagger TQ$. An electronic eigenvector $v_k$ acquires the admixture $v_j^\dagger\delta D\,v_k/(\lambda_k-\lambda_j)$ of $v_j$, as follows from projecting the differentiated equation on $v_j$. Mixing among electronic states, which is large for close levels, leaves $X$ unchanged. Only mixing across the gap counts, and it has size $\eta\approx3\times10^{-10}/35878.6\approx10^{-14}$.

**The solve for $X$.** To first order $\delta X'=(\delta C_S'-X'\delta C_L')\,C_L'^{-1}$. The row block $(-X'\ \ 1)$ has squared norm $\|1+X'X'^\dagger\|=1+\|X'\|^2=\|\tilde S'\|=\sigma_{\min}^{-2}$, where $\sigma_{\min}$ is the smallest singular value of $C_L'$, and $\|C_L'^{-1}\|=\sigma_{\min}^{-1}$. Hence $\|\delta X'\|\le\eta/\sigma_{\min}^2$. The computed singular values lie in $[0.6705,\,0.9999]$ in both schemes, an amplification of $2.2$. The lower end is below the free-particle bound $0.707$, which means that some combination of the electronic eigenvectors has more small than large component. The single Gaussian shows why. For a block $\begin{pmatrix}V&cp\\cp&B'\end{pmatrix}$ the rows give $X'=(E-V)/cp=cp/(E-B')$, so $X'^2=(E-V)/(E-B')$ exceeds one when $B'>V$. Here $p^2=3a$ and $W/p^2=\tfrac23V$, so this happens when $|V|/3>2c^2$, which tight functions reach. This accounts for the crossing of $0.707$ but not for the full value: for a single s Gaussian at $Z=58$ the singular value only tends to $0.684$ as $a\to\infty$, and $0.6705$ arises from several tight s functions acting together. In route A the matrix solved with is $C_L=KC_L'$, and $K$ is $S^{-1/2}$ times a unitary matrix, so the condition number of the solve grows by up to $\sqrt{\kappa(S)}\approx114$.

**An inexact $X$.** Suppose $L$, $\tilde S$ and $R$ are all built from the same $X+\delta X$. The spectrum of $h$ is that of the pair $(L,\tilde S)$. With $u$ a column of $C_L$, $dL-E\,d\tilde S=d\Omega^\dagger(D-EM)\Omega+\Omega^\dagger(D-EM)\,d\Omega$, and $(D-EM)\Omega u=0$ because $\Omega u$ is a Dirac eigenvector. By (11) the first-order shift vanishes. At second order, the Rayleigh quotient of the vector $\Omega u+(0,\delta Xu)$ differs from $E$ by $u^\dagger\delta X^\dagger(B-ET/2c^2)\,\delta X\,u$ divided by the norm, which is negative by (2) and $E>-2c^2$. Energies are thus stationary with respect to errors in $X$, provided $R$ is built exactly from the same $X$. They are not bounded from below by the exact values: the lowest eigenvalue of $(L,\tilde S)$ is at most the Rayleigh quotient of any vector, so for the ground state it falls below $E$ whenever $\delta Xu\neq0$. The form $V+TX$ has no such protection, since it changes by $T\,\delta X$ at first order.

**An inexact $R$.** If $R^\dagger\tilde SR=S+\Delta$, the exact energies belong to $(h,S+\Delta)$, and solving with $S$ changes the metric by $-\Delta$. By (11), $dE=E\,c^\dagger\Delta c$, a first-order relative error bounded by $\|\Delta\|/s_{\min}$, because $c^\dagger Sc=1$ implies $\|c\|^2\le1/s_{\min}$. If $\|\Delta\|$ were as small as $\varepsilon\|S\|$, the bound for the 1s level would be $1.1\times10^{-16}\times1.31\times10^4\times1765\approx3\times10^{-9}\ E_h$; rounding accumulated in the products and matrix square roots makes $\Delta$, and the bound with it, larger. Building $R$ and $L$ from different approximations to $X$ makes $\Delta$ first order in their difference and destroys the stationarity just shown.

**Observed rounding errors.** The ten lowest eigenvalues of $(h,S)$ from route A differ from those of a direct generalized diagonalization of (1) by at most $1.6\times10^{-10}\ E_h$ (spin-free) and $3.2\times10^{-10}\ E_h$ (two-component, $N=164$). This is of the order of the diagonalization estimate (the differences also contain the rounding of the other steps and of the comparison itself, which were not separated) and is well below the bound for $R$, which is reached only by vectors along the near-null directions of $S$. The elements of $h$ span many orders of magnitude, so they are compared after division by $d_\mu d_\nu$, with $d_\mu^2=|V_{\mu\mu}|+c\sqrt{2T_{\mu\mu}}$. Route A then differs from route B and from the independent implementation in the PySCF package by at most $9.3\times10^{-12}$ in the spin-free case and $8.3\times10^{-12}$ in the two-component case, each number being the larger of the two comparisons. Equations (4) and (9), the condition on $R$ and the free-particle spectrum were also verified numerically. When $\kappa(S)$ approaches $1/\varepsilon$, the Cholesky step and $S^{-1/2}$ of route A break down. Route B survives if the columns of $U_S$ with tiny $s$ are dropped from $Q$; $K$ is then rectangular, $K^\dagger S$ is its left inverse, and $h$ acts in the reduced space.

**Basis error.** The reference is the closed Dirac formula $E=c^2\{[1+(Z/c)^2/(n_r+\nu)^2]^{-1/2}-1\}$ with $\nu=\sqrt{\kappa^2-(Z/c)^2}$, $|\kappa|=j+\tfrac12$, and $n_r$ the principal quantum number minus $|\kappa|$. Energies are in $E_h$.

| level | X2C | analytic | difference | non-relativistic |
|---|---|---|---|---|
| $1s_{1/2}$ | $-1764.93113$ | $-1764.93927$ | $8.1\times10^{-3}$ | $-1682.000$ |
| $2s_{1/2}$ | $-446.54226$ | $-446.54402$ | $1.8\times10^{-3}$ | $-420.500$ |
| $2p_{1/2}$ | $-446.54352$ | $-446.54402$ | $5.0\times10^{-4}$ | $-420.500$ |
| $2p_{3/2}$ | $-425.31600$ | $-425.31643$ | $4.2\times10^{-4}$ | $-420.500$ |

The basis error, $8.1\times10^{-3}/1765=4.6\times10^{-6}$ in relative terms for 1s, is more than seven orders of magnitude above the rounding differences observed for route A and is inherited unchanged from the matrix Dirac problem. It lifts the exact degeneracy of $2s_{1/2}$ and $2p_{1/2}$ by $1.26\times10^{-3}\ E_h$, which is an artifact and not a physical splitting. All four levels lie above the analytic values, but this is an observation for this basis; no variational bound has been shown. The two 2p errors largely cancel in the fine-structure splitting, $21.22752$ against $21.22759\ E_h$, which leaves an error below $10^{-4}\ E_h$.

The spin-free scheme gives $-1764.93113$, $-446.54226$ and $-432.01812\ E_h$ for 1s, 2s and 2p. The s levels equal the two-component ones, because between s functions on one centre both gradients are radial and their cross product vanishes, while the spherical potential does not couple s to p. The 2p level is not the degeneracy-weighted mean $(-446.54352-2\times425.31600)/3=-432.39184\ E_h$. The first-order spin-orbit shifts, proportional to $-1$ for two states and $+\tfrac12$ for four, cancel in that mean, so the remaining $0.374\ E_h$ measures higher orders in the dropped term.

Nothing in the construction uses spherical symmetry. Adding an oxygen nucleus at a chosen distance of $2.34$ Å, with 10 s and 4 p shells of exponents $0.5\times3^k$, gives $n=104$, a scaled deviation of route A from route B and from PySCF of at most $4.1\times10^{-11}$ and a low-level deviation of $1.7\times10^{-10}\ E_h$. The lowest spin-free level is $-1766.74028\ E_h$, lower by $1.80915\ E_h$ than in the atom. The compact 1s electron feels the potential $-8/d$ of the oxygen nucleus as a constant, and $8/1.80915=4.422$ bohr is the chosen distance.

Covariance was proved for square invertible $A$. A contraction is a rectangular $A$, and for it $A^\dagger hA$ differs from the Hamiltonian obtained by running the construction in the contracted basis, in general, because $A$ has no inverse: the contracted Dirac problem is posed in a smaller space, its eigenvectors are not images of the primitive ones, and the step $X'=A^{-1}XA$ of the proof is lost. The decoupling should be done in the primitive basis, where the small component has the freedom to take its proper shape, and $h$ contracted afterwards. In an atom or molecule with many electrons, $X$ obtained from the bare nuclear potential decouples the one-electron operator only; the electron repulsion, left untransformed, carries a picture-change error that none of the estimates above includes.

## Calculated quantities

```
c = 137.035999 au, 2c^2 = 37557.7301 Eh, Z = 58
kernel flops / N^3: mm 2, cmm 8, lu 2/3, chol 1/3, tri 1
(a) a = 1000 bohr^-2: S = 1, T = 1500.0000 Eh, V = -2926.8337 Eh, W = -5.853667e+06 Eh/bohr^2
(a) W/4c^2 - T = -1577.9289 Eh, T/2c^2 = 0.039939
(a) Dirac roots = -40989.0705, -1446.7159 Eh; T+V = -1426.8337 Eh
(a) C_L = 0.981106, C_S = 0.968102, X = 0.986745
(a) S~ = 1.038887, R = 0.981106, L = -1502.9740 Eh, h = -1446.7159 Eh
(b) exponents 500, 5000 bohr^-2; 2x2 matrices row by row
(b) S [1.       0.435969 0.435969 1.      ]
(b) T (Eh) [ 750.       594.50367  594.50367 7500.     ]
(b) V (Eh) [-2069.583975 -2116.0229   -2116.0229   -6544.599169]
(b) W/4c^2 (Eh) [ -27.552037  -51.218675  -51.218675 -871.271925]
(b) X  [0.992241 0.069497 0.017766 0.875856]
(b) St  [1.020282 0.45423  0.45423  1.155212]
(b) R  [ 0.992254  0.026577 -0.005066  0.919672]
(b) L (Eh) [-1351.039534 -1565.912496 -1565.912496   171.706971]
(b) h (Eh) [-1314.442787 -1465.188983 -1465.188983    67.725076]
(b) electronic Dirac [-1642.542018  1680.616002] Eh; eig(h,S) [-1642.542018  1680.616002] Eh
(b) basis change A = [ 1.   0.3 -0.5  2. ]
(b) max|h'-A^T h A|: 9.1e-13 Eh; with R = S~^-1/2 S^1/2: 71.7554 Eh
(b) max|h-T-V| at 50c, 100c = 0.49292, 0.12325 Eh, ratio 3.9995
(c) basis 4*2.2^k, 22s20p, n = 82, max s 6.208e+07, max p 1.283e+07 bohr^-2
(c) cond(S) = 1.31e+04; spin-free: E_N = -37643.51, E_N+1 = -1764.9311, E_max = 2.482e+06 Eh
(c) spin-free: sing. values of C_L' in [0.6705, 0.9999]
(c) spin-free: A vs B vs PySCF scaled dev 9.3e-12; low-level dev 1.6e-10 Eh
(c) 2-comp.: N = 164, sing. values in [0.6705, 0.9999]
(c) 2-comp.: A vs B vs PySCF scaled dev 8.3e-12; low-level dev 3.2e-10 Eh
(c) 1s1/2 X2C -1764.93113, analytic Dirac -1764.93927, diff 8.1e-03, nonrel -1682.000 Eh
(c) 2s1/2 X2C -446.54226, analytic Dirac -446.54402, diff 1.8e-03, nonrel -420.500 Eh
(c) 2p1/2 X2C -446.54352, analytic Dirac -446.54402, diff 5.0e-04, nonrel -420.500 Eh
(c) 2p3/2 X2C -425.31600, analytic Dirac -425.31643, diff 4.2e-04, nonrel -420.500 Eh
(c) 2p splitting X2C 21.22752, analytic 21.22759 Eh
(c) spin-free 1s -1764.93113, 2s -446.54226, 2p -432.01812 Eh
route A: 13 products, (166/3 + 10 gamma) n^3; 2-comp. factor 32
route A, gamma = 10: 155.33 n^3 = 8.565e+07 flop, 2-comp. 2.741e+09 flop, 2N-diag share 0.515
route B: 16 products, (104/3 + 11 gamma) n^3; 2-comp. factor 32
route B, gamma = 10: 144.67 n^3 = 7.976e+07 flop, 2-comp. 2.552e+09 flop, 2N-diag share 0.553
break-even gamma = 62/3 = 20.67
(d) Ce-O nuclei 2.34 Angstrom, O 10s4p 0.5*3^k, n = 104
(d) lowest level -1766.74028 Eh, scaled dev 4.1e-11, low-level dev 1.7e-10 Eh
```
